# Energy of a charged sheet in a periodic dielectric slab cell, part 2

The problem is the electrostatic energy per cell of a charged dielectric slab in a periodic calculation, and how it changes when the charge is not a centred, uniform sheet.

The cell has in-plane area $A$ and height $L$, with $-L/2<z<L/2$, and repeats in all three directions. The slab fills $|z|<d/2$ and has out-of-plane permittivity $\epsilon\ge1$; $\varepsilon(z)$ equals $\epsilon$ in the slab and 1 in the vacuum. The response is linear and local, with sharp slab faces. The centred sheet at $z=0$ carries the charge $q=\sigma A$ per cell, and a uniform background of total charge $-q$ fills the whole cell. The potential $\phi$ is periodic.

Formulas are in Gaussian form, with $dD/dz=4\pi\rho$ for the displacement $D$ and free charge density $\rho$. For SI energies, replace $q^2$ by $q^2/(4\pi\varepsilon_0)$.

For the centred sheet and $0<z<L/2$, the displacement is $D_c=2\pi\sigma(1-2z/L)$; it is odd in $z$. The energy of a laterally uniform charge is $E=(A/8\pi)\int D^2/\varepsilon\,dz$. For the centred sheet this gives the theorem of Part I:

$$
E=\frac{\pi q^2L}{6A}\left[f+\frac{1-f}\epsilon\right],\qquad f=\left(1-\frac dL\right)^3 .
$$

By Proposition 1, the potential at the sheet minus that at mid-vacuum, $z=L/2$, is

$$
\Delta\phi=\frac{\pi\sigma L}{2}\left[g+\frac{1-g}{\epsilon}\right],\qquad g=\left(1-\frac dL\right)^2 .
$$

The example is one extra electron, $q=-e$, in a hexagonal $6\times6$ supercell with lattice constant 0.32 nm and side 1.92 nm. It has $A=3.1925\ \mathrm{nm}^2$, $L=2.00$ nm, $d=0.60$ nm and $\epsilon=6$, rough values in the regime of monolayer MoS$_2$. With $e^2/(4\pi\varepsilon_0)=1.43996$ eV nm, $\pi e^2/A=1.417$ eV/nm and $E=0.2137$ eV. The potential drop has magnitude 0.8148 V, of which 0.1204 V lies across half the slab.

### Proposition 2: a displaced sheet

If the sheet lies at $z_0$ inside the slab, with the slab and the background unchanged, the energy rises by

$$
\Delta E_{\rm shift}=\frac{2\pi q^2z_0^2}{A\epsilon}\left[\frac1L-\frac1{\epsilon S}\right],\qquad S=L-d+\frac d\epsilon .
$$

*Proof.* By symmetry take $z_0>0$. Write $D=D_c+\eta$. Moving the sheet from 0 to $z_0$ removes the jump $4\pi\sigma$ at 0 and restores it at $z_0$. Hence $\eta=c-4\pi\sigma$ for $0<z<z_0$ and $\eta=c$ elsewhere. A periodic potential requires $\int\eta/\varepsilon\,dz=0$. Since $\int dz/\varepsilon=S$, this gives $cS=4\pi\sigma z_0/\epsilon$.

The energy change is $(A/8\pi)\left[2\int D_c\eta/\varepsilon\,dz+\int\eta^2/\varepsilon\,dz\right]$. In the first integral the constant $c$ drops out, because $D_c/\varepsilon$ has zero average:

$$
2\int\frac{D_c\eta}{\varepsilon}\,dz=-\frac{8\pi\sigma}{\epsilon}\int_0^{z_0}2\pi\sigma\left(1-\frac{2z}{L}\right)dz
=-\frac{16\pi^2\sigma^2}{\epsilon}\left(z_0-\frac{z_0^2}{L}\right).
$$

In the second, subtracting $c$ from one factor $\eta$ changes nothing, because $\eta/\varepsilon$ has zero average:

$$
\int\frac{\eta^2}{\varepsilon}\,dz=\int\frac{(\eta-c)\eta}{\varepsilon}\,dz
=-\frac{4\pi\sigma z_0}{\epsilon}(c-4\pi\sigma)
=16\pi^2\sigma^2\left[\frac{z_0}{\epsilon}-\frac{z_0^2}{\epsilon^2S}\right].
$$

The terms linear in $z_0$ cancel in the sum. Multiplying the rest by $A/8\pi$ and using $A\sigma^2=q^2/A$ gives the proposition. $\square$

Since $\epsilon S-L=(\epsilon-1)(L-d)\ge0$, the change is not negative. It vanishes for $\epsilon=1$ and for $d=L$, where the medium is uniform and position has no meaning. At fixed $z_0$ it falls off as $1/L$ for tall cells. For $z_0=0.15$ nm the example has $\epsilon S=6\times1.4+0.6=9.0$ nm, and the change is

$$
2\times1.417\times\frac{0.15^2}{6}\left(\frac1{2.0}-\frac1{9.0}\right)\mathrm{eV}=0.0041\ \mathrm{eV}.
$$

### Proposition 3: a layer of finite width

If the sheet is replaced by a uniform layer filling $|z|<w/2$, with $0<w\le d$, the energy changes by

$$
\Delta E_{\rm width}=-\frac{\pi q^2w}{3A\epsilon}\left(1-\frac{w}{2L}\right).
$$

*Proof.* The field remains odd. Inside the layer, for $z>0$, the enclosed charge now grows with $z$, and $D=2\pi\sigma(2z/w-2z/L)$. Outside, $D=D_c$. Put $v=2z/w$ and $a=w/L$, so that $2z/L=av$ and $dz=(w/2)\,dv$. The two halves of the cell together give

$$
\Delta E_{\rm width}=\frac{\pi q^2}{A\epsilon}\,\frac w2\int_0^1\left[(1-a)^2v^2-(1-av)^2\right]dv .
$$

The integral is $(1-a)^2/3-1+a-a^2/3=-2/3+a/3$. Multiplication by $w/2$ gives $-(w/3)(1-a/2)$. $\square$

For $w=0.30$ nm the change is $-0.0218$ eV. Most of it is not an effect of the periodic cell. The part without $L$ is the change in the layer's own near field, which would occur at any cell height. The part that depends on $L$ is smaller by the factor $w/(2L)=0.075$ and has the opposite sign; it is about $+0.002$ eV.

### Proposition 4: a charge localized in the plane

A charged point defect is not a uniform sheet. Let each cell contain an in-plane Gaussian charge at $z=0$, with standard deviation $s$ along each axis, and let $\epsilon_\parallel$ be the in-plane permittivity of the slab. The energy per cell minus the energy of one such charge in an isolated slab is then $E+E_{\rm lat}$, where $E$ is the sheet energy and

$$
E_{\rm lat}=\frac{\pi q^2}{A}\sum_{\mathbf G\ne0}\frac{e^{-G^2s^2}}{Y(G)}
-\frac{q^2}{2}\int_0^\infty\frac{G\,e^{-G^2s^2}}{Y_\infty(G)}\,dG .
$$

The vectors $\mathbf G$ are the in-plane reciprocal vectors. With $Y_s=G\sqrt{\epsilon\epsilon_\parallel}$, $t=\tanh\left(\tfrac12Gd\sqrt{\epsilon_\parallel/\epsilon}\right)$ and $Y_v=G\tanh[G(L-d)/2]$,

$$
Y=Y_s\,\frac{Y_v+Y_st}{Y_s+Y_vt},
$$

and $Y_\infty$ is the same expression with $Y_v=G$.

*Proof.* Expand the areal density as $\sum_{\mathbf G}\sigma_Ge^{i\mathbf G\cdot\mathbf r}$, where $\sigma_G=(q/A)e^{-G^2s^2/2}$. The background is uniform and has no component with $\mathbf G\ne0$. In each layer away from the sheet, the component $\phi_G(z)$ obeys

$$
\epsilon\,\phi_G''=\epsilon_\parallel G^2\phi_G\ \ \text{(slab)},\qquad \phi_G''=G^2\phi_G\ \ \text{(vacuum)}.
$$

The solution is even about $z=0$ and, by periodicity, about $z=L/2$. In the vacuum it is therefore proportional to $\cosh[G(L/2-z)]$. At the slab face this gives $-\phi_G'/\phi_G=G\tanh[G(L-d)/2]=Y_v$.

In the slab write $\phi_G=\phi_G(0)[\cosh\kappa z-b\sinh\kappa z]$ for $z>0$, with $\kappa=G\sqrt{\epsilon_\parallel/\epsilon}$, so that $\epsilon\kappa=Y_s$. Both $\phi_G$ and the normal displacement are continuous at $z=d/2$, which requires

$$
Y_s\frac{b-t}{1-bt}=Y_v\quad\Longrightarrow\quad b=\frac{Y_v+Y_st}{Y_s+Y_vt}.
$$

Just above the sheet the normal displacement is $-\epsilon\phi_G'(0^+)=Y_sb\,\phi_G(0)=Y\phi_G(0)$. Below, it has the opposite sign. The jump is $2Y\phi_G(0)=4\pi\sigma_G$, hence $\phi_G(0)=2\pi\sigma_G/Y$.

The energy of these components is $(A/2)\sum_{\mathbf G\ne0}\sigma_G\phi_G(0)$, which is the lattice sum in the proposition. The component $\mathbf G=0$ is the uniform sheet with its background and gives $E$. For an isolated charge $L\to\infty$ makes $Y_v\to G$, and $(1/A)\sum_{\mathbf G}$ becomes $\int d^2G/(2\pi)^2=\int G\,dG/(2\pi)$. This gives the subtracted integral. It converges at small $G$, because $Y_\infty\to G$ there. $\square$

The combination can be tested where the answer is known from a different sum. Take a simple cubic lattice of period $L$ with $\epsilon=\epsilon_\parallel=1$ and $s=0.03L$. The Gaussian spread must first be removed. Near a lattice point, after its own Coulomb potential is subtracted, the background gives $\nabla^2\phi=4\pi q/L^3$. By cubic symmetry the leading variation is $(2\pi q/3L^3)r^2$. Two points drawn independently from the in-plane Gaussian have mean squared separation $4s^2$, so the spread adds $\tfrac12q(2\pi q/3L^3)4s^2=(4\pi/3)q^2s^2/L^3$. With this subtracted, $E+E_{\rm lat}$ is $-1.41863\,q^2/L$. A three-dimensional Ewald sum for point charges gives $-1.41865\,q^2/L$.

### The localized defect in the example

With $\epsilon_\parallel=15$ and $s=0.10$ nm, the lateral term is $-0.4175$ eV at $L=2.00$ nm. It is larger in magnitude than the sheet energy and has the opposite sign:

$$
E+E_{\rm lat}=0.2137-0.4175=-0.2038\ \mathrm{eV}.
$$

Within this model the periodic cell lies 0.20 eV below the isolated defect, so the model's correction to the cell's energy is $+0.20$ eV. A raw total energy also contains the potential term described at the end of this section, which can be much larger. At this height, subtracting the sheet energy alone would move the result the wrong way. Doubling $s$ changes the lateral term by $+0.0079$ eV. The slab parameters matter more. With $\epsilon_\parallel=12$ or $18$ the sum becomes $-0.26$ or $-0.16$ eV. With $d=0.70$ nm, $\epsilon=3.5$ and $\epsilon_\parallel=13$, which keep both $d(1-1/\epsilon)$ and $d(\epsilon_\parallel-1)$ fixed, it becomes $-0.215$ eV. The lateral term also depends on the height of the charge in the slab: at $z_0=0.15$ nm it changes by $-0.013$ eV, which outweighs the $+0.004$ eV of Proposition 2.

At fixed area, the two terms depend on the height very differently:

| $L$ (nm) | $E$ (eV) | $E_{\rm lat}$ (eV) | sum (eV) |
|---:|---:|---:|---:|
| 1.5 | 0.1228 | −0.4174 | −0.2946 |
| 2.0 | 0.2137 | −0.4175 | −0.2038 |
| 3.0 | 0.4204 | −0.4175 | 0.0028 |
| 4.0 | 0.6409 | −0.4175 | 0.2234 |

The lateral term hardly changes because $L$ enters it through $\tanh[G(L-d)/2]$, which approaches 1 exponentially. The shortest nonzero reciprocal vector has $G=4\pi/(\sqrt3\times1.92)=3.8\ \mathrm{nm}^{-1}$. Even at $L=1.5$ nm the hyperbolic tangent is then about 0.94, and the slab screens the remaining difference further. Of the two terms in the table, the sheet energy carries nearly all of the height dependence.

The sum passes through zero a little below $L=3$ nm. This is a cancellation between two finite terms for this area and these slab parameters, not convergence: the sum keeps rising in taller cells, so its magnitude grows again beyond the zero.

One further electrostatic term lies outside the model. The neutral slab has its own microscopic potential $\phi_h$, taken as zero in the vacuum of a symmetric slab. In the cell, the background interacts with it and adds $-q\bar\phi_h$, where $\bar\phi_h$ is the cell average of $\phi_h$. The isolated defect has no such term. It is of first order in $q$, falls off as $1/L$ at fixed area, and must be evaluated from the neutral slab's potential in the same kind of calculation, because a pseudopotential alters the potential inside the atoms and with it the average. It is not small: a rough estimate from free-atom charge densities gives $\bar\phi_h$ between 5 and 6 V for monolayer MoS$_2$ at $L=2.00$ nm in an all-electron description, which raises the energy of a cell with one extra electron by 5 to 6 eV. Bonding changes this estimate somewhat. The term cancels from a formation energy if the energy of the electron's reservoir is measured from the same cell-averaged potential of the neutral slab. If that energy is measured from the vacuum level, the term must be removed explicitly.

### Spill of an electron into the vacuum

For a negative sheet, an electron's potential energy is lower at mid-vacuum than at the sheet by $e|\Delta\phi|$. The positive background thus makes an artificial well. With $\zeta=z-L/2$, the field in the vacuum is $-4\pi\sigma\zeta/L$. For $\sigma=-e/A$, integration gives the potential energy

$$
U(\zeta)=U(0)+\frac{2\pi e^2}{AL}\,\zeta^2 .
$$

Equating the second term to $m\omega^2\zeta^2/2$ gives $\omega^2=4\pi e^2/(mAL)$, where $m$ is the free-electron mass. Let an electron in the neutral slab be bound by $B$ relative to the vacuum. The level in the well reaches the level in the slab when

$$
e|\Delta\phi(L)|=B+\tfrac12\hbar\omega .
$$

For a rough $B=4.0$ eV, with $A$, $d$ and $\epsilon$ as above, the onset is at $L=6.78$ nm, where the zero-point energy is 0.126 eV. A finite-difference solution of the Schrödinger equation in this well, with hard walls at the slab faces, reproduces that zero-point energy to within 0.1%.

At $L=2.00$ nm the drop of 0.81 V is far below 4 V, and the extra electron stays in the slab by this estimate. The estimate uses the laterally averaged potential and leaves out exchange, correlation and the self-consistent change of the charge. Just beyond the onset only a small fraction of the charge moves into the well, because each part transferred reduces the potential drop. The assumed charge distribution then no longer holds, and neither does the energy formula. For a positive sheet, the potential energy of an electron rises towards mid-vacuum, and this well is absent.

### The model beside a real monolayer

The parameters are of the size appropriate to monolayer MoS$_2$, but the thickness of such a layer is a convention, and its permittivity is not a sharp step. The permittivity must match the calculation: the electronic value for fixed atoms, and the static value if the atoms relax. The sheet charge, 5.019 uC/cm2, means one electron per 3.19 nm$^2$, or about $3\times10^{13}\ \mathrm{cm}^{-2}$. This density is set by the size of the supercell, which holds one extra electron. The 0.12 V across half the slab is small beside a gap of roughly 2 eV, so the field does not by itself drive charge across the gap.

A real device breaks the assumption of a uniform background, since the compensating charge sits on a gate. Suppose one gate lies 1.0 nm from the sheet, with 0.3 nm of slab and 0.7 nm of vacuum between them. Then $D=4\pi\sigma$ in that region and zero elsewhere, and the sheet energy is

$$
\frac{2\pi e^2}{A}\left(0.7+\frac{0.3}{6}\right)\mathrm{nm}=2\times1.417\times0.75\ \mathrm{eV}=2.1\ \mathrm{eV},
$$

ten times the value with the background. This compares energies at the density of the supercell and does not describe a working device, whose gap is filled with an insulator. The field in the vacuum gap would be 57 MV/cm. At the same charge density the field inside an insulator is smaller by its permittivity: about 15 MV/cm for a permittivity of 3.9, above the roughly 10 MV/cm at which SiO$_2$ breaks down, but only about 3 MV/cm for a permittivity of 20. The theorem describes a periodic calculation and should not be used for the charging energy of a gated layer. The numerical output lists the example's inputs and results.

## Calculated quantities

```
lattice constant                     0.32 nm
supercell repeats per side           6
cell area A                          3.1925 nm^2
cell height L                        2.00 nm
slab thickness d                     0.60 nm
permittivity out of plane, in plane  6.0, 15.0
e^2/(4 pi eps0)                      1.43996 eV nm
sheet charge magnitude               5.019 uC/cm2
f                                    0.3430
bracket f + (1-f)/eps                0.4525
energy, no slab (prefactor)          0.4723 eV
energy, cell filled by dielectric    0.0787 eV
field energy in vacuum               0.1620 eV
field energy in slab                 0.0517 eV
sheet energy E, formula              0.2137 eV
sheet energy E, Poisson solver       0.2137 eV
field at sheet, inside slab          4.72 MV/cm
field just outside slab face         19.84 MV/cm
voltage across half the slab         0.1204 V
voltage from face to mid-vacuum      0.6943 V
voltage from sheet to mid-vacuum     0.8148 V
L (nm), f, sheet E (eV), lateral term (eV), sum (eV):
  1.5  0.2160  0.1228  -0.4174  -0.2946
  2.0  0.3430  0.2137  -0.4175  -0.2038
  3.0  0.5120  0.4204  -0.4175  0.0028
  4.0  0.6141  0.6409  -0.4175  0.2234
Gaussian width s of defect charge    0.10 nm
lateral term at L = 2.0 nm           -0.4175 eV
its change when s is doubled         +0.0079 eV
sheet displaced by 0.15 nm: change   +0.0041 eV
layer of width 0.30 nm: change        -0.0218 eV
d raised by 0.10 nm: change          -0.0269 eV
eps lowered by 1: change             +0.0103 eV
electron binding assumed (rough)     4.0 eV
zero-point energy at spill height    0.126 eV
cell height at onset of spill        6.78 nm
cubic lattice, eps=1: sheet+lateral  -1.41863 q^2/L
cubic lattice, eps=1: Ewald          -1.41865 q^2/L
```
